# Defect-free probability of a mask under independent nucleation: a program that tests the result

```python
"""
Result under test: a mask of area A, exposed for time t to independent nucleation
at constant areal rate J, stays free of nuclei with probability
    P0 = exp(-m),   m = J*A*t.
Also tested: the count distribution, suppression of later nuclei, a mask that is
overgrown from its edges, a rate that varies between runs, and design limits.
Symbols: J rate (cm^-2 s^-1), A area (cm^2), t time (s), m mean number of nuclei,
w stripe width (cm), L total stripe length (cm), v lateral speed of one edge (cm/s).
All parameters are round model values.
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import gamma

J, A, t = 0.5, 0.04, 60.0
m = J * A * t
P0 = math.exp(-m)
print(f"nucleation rate J = {J:.2f} cm^-2 s^-1")
print(f"mask area A = {A:.3f} cm^2")
print(f"exposure time t = {t:.0f} s")
print(f"mean number of nuclei m = {m:.3f}")
print(f"clean probability P0 = {P0:.4f}")
print(f"linear estimate 1 - m = {1 - m:.3f}")


# --- explicit product over independent space-time cells ---
def cell_product(mean_count, n_cells):
    return float(np.prod(np.full(n_cells, 1.0 - mean_count / n_cells)))


for n_cells in (10, 100, 1000):
    print(f"cell product, n = {n_cells}: {cell_product(m, n_cells):.5f}")
deficit_times_n = 1000 * (P0 - cell_product(m, 1000))
assert abs(deficit_times_n / (P0 * m**2 / 2) - 1) < 0.01
assert abs(cell_product(m, 1_000_000) - P0) < 1e-6


# --- master equation for the number of nuclei ---
def count_distribution(later_factor, n_max=30):
    """Total rate J*A before the first nucleus, later_factor*J*A after it."""
    generator = np.zeros((n_max + 1, n_max + 1))
    for k in range(n_max):
        rate = J * A * (1.0 if k == 0 else later_factor)
        generator[k, k] -= rate
        generator[k + 1, k] += rate
    return expm(generator * t)[:, 0]


counts = np.arange(31)
free = count_distribution(1.0)
poisson = np.array([m**k * math.exp(-m) / math.factorial(k) for k in range(31)])
assert np.max(np.abs(free - poisson)) < 1e-10
mean_defective = m / (1 - P0)
assert abs(counts @ free / free[1:].sum() - mean_defective) < 1e-9
print(f"probability of exactly one nucleus = {free[1]:.4f}")
print(f"probability of two or more nuclei = {free[2:].sum():.4f}")
print(f"mean count among defective masks = {mean_defective:.3f}")

s = 0.2
suppressed = count_distribution(s)
mean_suppressed = (1 - P0) + s * (m - (1 - P0))
assert abs(suppressed[0] - P0) < 1e-10
assert abs(counts @ suppressed - mean_suppressed) < 1e-9
assert abs(suppressed[1] - free[1]) > 0.05
print(f"later-rate factor s = {s:.1f}")
print(f"clean probability with suppression = {suppressed[0]:.4f}")
print(f"mean count with suppression = {mean_suppressed:.3f}")

# --- random simulation: a nucleation time step for every cell of the mask ---
rng = np.random.default_rng(12345)
n_masks, side, n_steps = 20000, 20, 600
dt = t / n_steps
cell_area = A / side**2
steps = rng.geometric(J * cell_area * dt, size=(n_masks, side * side))
first_time = steps.min(axis=1) * dt
mean_wait = 1 / (J * A)
sim_wait = first_time.mean()
sim_clean = np.mean(first_time > t + dt / 2)


def standard_error(p):
    return math.sqrt(p * (1 - p) / n_masks)


# statistical tolerances: four standard errors
assert abs(sim_clean - P0) < 4 * standard_error(P0)
assert abs(sim_wait - mean_wait) < 4 * mean_wait / math.sqrt(n_masks)
print(f"simulated masks = {n_masks}")
print(f"simulated clean fraction = {sim_clean:.4f}")
print(f"standard error of that fraction = {standard_error(P0):.4f}")
print(f"mean waiting time 1/(J A) = {mean_wait:.2f} s")
print(f"simulated mean waiting time = {sim_wait:.2f} s")


# --- exclusion zones: whole mask against a central window ---
def in_window(cell):
    row, col = divmod(cell, side)
    return 5 <= row < 15 and 5 <= col < 15


radius_cells = 8
clean_whole = clean_window_free = clean_window_zone = total_nuclei = 0
for mask_steps in steps:
    candidates = np.flatnonzero(mask_steps <= n_steps)
    candidates = candidates[np.argsort(mask_steps[candidates])].tolist()
    accepted = []
    for cell in candidates:
        r, c = divmod(cell, side)
        if all((r - q // side)**2 + (c - q % side)**2 > radius_cells**2
               for q in accepted):
            accepted.append(cell)
    total_nuclei += len(accepted)
    clean_whole += not accepted
    clean_window_free += not any(in_window(q) for q in candidates)
    clean_window_zone += not any(in_window(q) for q in accepted)
whole_zone = clean_whole / n_masks
window_free = clean_window_free / n_masks
window_zone = clean_window_zone / n_masks
P_window = math.exp(-m / 4)
assert abs(whole_zone - P0) < 4 * standard_error(P0)
assert abs(window_free - P_window) < 4 * standard_error(P_window)
assert window_zone > P_window + 4 * standard_error(P_window)
assert total_nuclei / n_masks < 0.95 * m
radius_mm = 10 * radius_cells * math.sqrt(cell_area)
print(f"side of square mask = {10 * math.sqrt(A):.1f} mm")
print(f"exclusion radius = {radius_mm:.1f} mm")
print(f"whole mask clean, with exclusion = {whole_zone:.4f}")
print(f"mean count, with exclusion = {total_nuclei / n_masks:.3f}")
print(f"window area = {A / 4:.3f} cm^2")
print(f"window clean, exponential formula = {P_window:.4f}")
print(f"window clean, simulated, no exclusion = {window_free:.4f}")
print(f"window clean, simulated, exclusion = {window_zone:.4f}")

# --- stripes overgrown from both edges ---
w, v = 2e-4, 1e-6
L = A / w
t_close = w / (2 * v)


def stripe_exponent_by_counting(duration, nx=400, nt=640):
    dx, ds = w / nx, duration / nt
    x = ((np.arange(nx) + 0.5) * dx)[:, None]
    time = ((np.arange(nt) + 0.5) * ds)[None, :]
    exposed = np.count_nonzero((x > v * time) & (x < w - v * time))
    return -exposed * math.log1p(-J * L * dx * ds)


m_stripe = J * L * (w * t - v * t**2)
m_close = J * L * w**2 / (4 * v)
# tolerance: the moving edge is resolved only to one cell
assert abs(stripe_exponent_by_counting(t) / m_stripe - 1) < 2e-3
assert abs(stripe_exponent_by_counting(t_close) / m_close - 1) < 2e-3
print(f"stripe width w = {w * 1e4:.1f} um")
print(f"total stripe length L = {L:.0f} cm")
print(f"lateral speed of each edge v = {v * 1e7:.0f} nm/s")
print(f"closure time = {t_close:.0f} s")
print(f"stripe exponent at {t:.0f} s = {m_stripe:.3f}")
print(f"stripe clean probability at {t:.0f} s = {math.exp(-m_stripe):.4f}")
print(f"stripe exponent at closure = {m_close:.3f}")
print(f"stripe clean probability at closure = {math.exp(-m_close):.4f}")
print(f"fixed mask exponent at closure time = {J * A * t_close:.3f}")
print(f"fixed mask clean at closure time = {math.exp(-J * A * t_close):.4f}")

# --- rate that varies from run to run, gamma distributed with mean J ---
shape = 2.0
averaged = quad(lambda rate: gamma.pdf(rate, shape, scale=J / shape)
                * math.exp(-rate * A * t), 0, np.inf)[0]
P_mixed = (1 + m / shape)**(-shape)
assert abs(averaged - P_mixed) < 1e-7
assert averaged > P0
print(f"gamma shape k = {shape:.0f}")
print(f"relative standard deviation of J = {1 / math.sqrt(shape):.3f}")
print(f"clean probability averaged over J = {P_mixed:.4f}")

# --- design limits for a required clean probability ---
target = 0.99
t_max = -math.log(target) / (J * A)
A_max = -math.log(target) / (J * t)
t_root = brentq(lambda u: cell_product(J * A * u, 100_000) - target, 0.01, 10)
A_root = brentq(lambda a: cell_product(J * a * t, 100_000) - target, 1e-6, 0.01)
assert abs(t_root / t_max - 1) < 1e-5
assert abs(A_root / A_max - 1) < 1e-5
print(f"required clean probability = {target:.2f}")
print(f"longest exposure for A = {A:.2f} cm^2: {t_max:.4f} s")
print(f"largest mask for t = {t:.0f} s: {A_max:.3e} cm^2")

print("tests ok")
```

It prints:

```
nucleation rate J = 0.50 cm^-2 s^-1
mask area A = 0.040 cm^2
exposure time t = 60 s
mean number of nuclei m = 1.200
clean probability P0 = 0.3012
linear estimate 1 - m = -0.200
cell product, n = 10: 0.27850
cell product, n = 100: 0.29902
cell product, n = 1000: 0.30098
probability of exactly one nucleus = 0.3614
probability of two or more nuclei = 0.3374
mean count among defective masks = 1.717
later-rate factor s = 0.2
clean probability with suppression = 0.3012
mean count with suppression = 0.799
simulated masks = 20000
simulated clean fraction = 0.2974
standard error of that fraction = 0.0032
mean waiting time 1/(J A) = 50.00 s
simulated mean waiting time = 49.22 s
side of square mask = 2.0 mm
exclusion radius = 0.8 mm
whole mask clean, with exclusion = 0.2974
mean count, with exclusion = 1.001
window area = 0.010 cm^2
window clean, exponential formula = 0.7408
window clean, simulated, no exclusion = 0.7402
window clean, simulated, exclusion = 0.7715
stripe width w = 2.0 um
total stripe length L = 200 cm
lateral speed of each edge v = 10 nm/s
closure time = 100 s
stripe exponent at 60 s = 0.840
stripe clean probability at 60 s = 0.4317
stripe exponent at closure = 1.000
stripe clean probability at closure = 0.3679
fixed mask exponent at closure time = 2.000
fixed mask clean at closure time = 0.1353
gamma shape k = 2
relative standard deviation of J = 0.707
clean probability averaged over J = 0.3906
required clean probability = 0.99
longest exposure for A = 0.04 cm^2: 0.5025 s
largest mask for t = 60 s: 3.350e-04 cm^2
tests ok
```
